# Depletion width of a heavily doped GaN p–n homojunction: verification in Python

```python
# Result under test: the depletion width of an abrupt p-n homojunction,
#   W = sqrt( 2 eps V (1/NA + 1/ND) / q ),
# for GaN with NA = ND = 1e20 cm^-3, V = 3.4 V, relative permittivity 9.
# NA, ND: ionized dopant densities; V: total band bending; eps: permittivity.
# Internal units: nm, V, eV, elementary charge; densities in nm^-3.
# Also sized: carrier tails, partial acceptor ionization, temperature,
# tunnelling, peak field, and random dopant numbers (not their depths).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

q = const.e
eps_vacuum = const.epsilon_0 / q * 1e-9            # 1/(V nm)
eps_rel, bending, doping_cm3 = 9.0, 3.4, 1e20
eps = eps_rel * eps_vacuum
doping = doping_cm3 * 1e-21                        # nm^-3
gap, mass_e, mass_h = 3.4, 0.2, 1.5                # eV, free-electron masses
acceptor_depth, acceptor_g = 0.2, 4.0              # eV, degeneracy factor
breakdown_field = 3.0                              # MV/cm, rough bulk value
hbar2_over_2m = const.hbar**2 / (2 * const.m_e) / q * 1e18   # eV nm^2


def width(V, NA, ND, permittivity):
    return np.sqrt(2 * permittivity * V * (1 / NA + 1 / ND))


# ---- Width from Poisson's equation by shooting, without the formula ----
def shoot(xp, NA, ND):
    """Integrate from the p edge; stop where the field vanishes again."""
    left = solve_ivp(lambda x, y: [y[1], NA / eps], (0, xp), [0, 0],
                     rtol=1e-9, atol=1e-11)

    def zero_field(x, y):
        return y[1]
    zero_field.terminal = True
    zero_field.direction = -1
    right = solve_ivp(lambda x, y: [y[1], -ND / eps], (0, 500),
                      left.y[:, -1], events=zero_field,
                      rtol=1e-9, atol=1e-11)
    return right.y_events[0][0][0], xp + right.t_events[0][0]


def shot_width(V, NA, ND):
    xp = brentq(lambda s: shoot(s, NA, ND)[0] - V, 0.5, 30)
    return shoot(xp, NA, ND)[1]


W = width(bending, doping, doping, eps)
W_shot = shot_width(bending, doping, doping)
assert abs(W_shot / W - 1) < 1e-5
W_low_acceptor = width(bending, 0.3 * doping, doping, eps)
W_low_shot = shot_width(bending, 0.3 * doping, doping)
assert abs(W_low_shot / W_low_acceptor - 1) < 1e-5
peak_field = 2 * bending / W                       # V/nm; 1 V/nm = 10 MV/cm

# ---- Fermi-Dirac integral of order 1/2, normalized to exp(eta) ----
t = np.linspace(0, 10, 2001)
eta_table = np.linspace(-15, 60, 751)
fd_table = np.array([4 / np.sqrt(np.pi) * trapezoid(t**2 * expit(e - t**2), t)
                     for e in eta_table])
log_fd_spline = CubicSpline(eta_table, np.log(fd_table))


def fermi_half(eta):
    eta = np.asarray(eta, dtype=float)
    inside = log_fd_spline(np.clip(eta, -15, 60))
    return np.exp(np.where(eta < -15, eta, inside))


for eta_test in (-3.03, 2.04, 15.07):
    direct = quad(lambda e: 2 / np.sqrt(np.pi) * np.sqrt(e)
                  * expit(eta_test - e), 0, eta_test + 45,
                  points=[max(eta_test, 1.0)], limit=200)[0]
    assert abs(float(fermi_half(eta_test)) / direct - 1) < 1e-5


# ---- Equilibrium junction with mobile carriers and partial ionization ----
# Idealized: parabolic bands and a single sharp acceptor level.
def junction(T):
    """u = Fermi level minus local conduction-band edge, in eV."""
    kT = const.k * T / q
    unit_dos = 2 * (const.m_e * const.k * T
                    / (2 * np.pi * const.hbar**2))**1.5 * 1e-27
    Nc, Nv = unit_dos * mass_e**1.5, unit_dos * mass_h**1.5

    def electrons(u):
        return Nc * fermi_half(u / kT)

    def holes(u):
        return Nv * fermi_half((-gap - u) / kT)

    def ionized(u):
        return doping * expit((u + gap - acceptor_depth) / kT
                              - np.log(acceptor_g))

    u_n = brentq(lambda u: float(electrons(u)) - doping, -0.5, 1.0)
    u_p = brentq(lambda u: float(ionized(u) - holes(u)),
                 -gap - 0.2, -gap + 1.0)
    V_bi = u_n - u_p
    # edge terms by quadrature over the potential alone
    un = np.linspace(-gap / 2, u_n, 40001)
    up = np.linspace(u_p, -gap / 2, 40001)
    a_n = trapezoid(electrons(un) / doping, un)
    a_p = trapezoid(1 - (ionized(up) - holes(up)) / doping, up)
    W_eff = 2 * np.sqrt(eps * (V_bi - a_n - a_p) / doping)

    # independent road: nonlinear Poisson equation on a grid in space
    h = 0.02
    x = -60 + h * (np.arange(4000) + 0.5)
    on_n_side = x > 0

    def charge(u):
        fixed = np.where(on_n_side, doping, -ionized(u))
        return fixed - electrons(u) + holes(u)

    half = np.sqrt(eps * V_bi / doping)
    u = np.where(on_n_side,
                 u_n - doping / (2 * eps) * np.clip(half - x, 0, None)**2,
                 u_p + doping / (2 * eps) * np.clip(half + x, 0, None)**2)
    converged = False
    for _ in range(300):
        padded = np.concatenate(([u_p], u, [u_n]))
        residual = np.diff(padded, 2) / h**2 + charge(u) / eps
        d = 1e-6
        slope = (charge(u + d) - charge(u - d)) / (2 * d) / eps
        bands = np.ones((3, x.size)) / h**2
        bands[1] = -2 / h**2 + slope
        step = solve_banded((1, 1), bands, -residual)
        u = u + np.clip(step, -0.1, 0.1)
        if np.max(np.abs(step)) < 1e-8:
            converged = True
            break
    assert converged
    field = np.max(np.diff(u)) / h
    W_grid = 2 * eps * field / doping
    rho = charge(u)
    strong = x[np.abs(rho) > doping / 2]
    return dict(kT=kT, u_n=u_n, v_p=u_p + gap, p=float(holes(u_p)),
                V_bi=V_bi, a_n=a_n, a_p=a_p, W_eff=W_eff, W_grid=W_grid,
                field=field, W_half=strong[-1] - strong[0] + h, x=x, u=u)


room, hot = junction(300.0), junction(450.0)
for case in (room, hot):
    assert abs(case["W_grid"] / case["W_eff"] - 1) < 1e-3
    assert abs(case["W_eff"] / W - 1) < 0.05
    assert abs(case["W_half"] / W - 1) < 0.15
fermi_cold = hbar2_over_2m / mass_e * (3 * np.pi**2 * doping)**(2 / 3)
assert abs(room["a_n"] - 0.4 * fermi_cold) < 0.01

# ---- Band-to-band tunnelling exponent, two-band decay constant ----
# Both bands get the light mass mass_e here; a valence mass of 1.5 would
# raise S to about 31 and cut the transmission to order 1e-14.
def decay(e):
    e = np.clip(e, 0, gap)
    return np.sqrt(mass_e * e * (gap - e) / gap / hbar2_over_2m)


S_formula = (2 * W * np.sqrt(mass_e * gap / hbar2_over_2m)
             * np.sqrt(2) / 3 * (1 - 2**-1.5))
# profile obtained by integrating the box charge numerically
profile = solve_ivp(lambda x, y: [y[1], doping / eps * (1 if x < W / 2 else -1)],
                    (0, W), [0, 0], max_step=W / 400, rtol=1e-8, atol=1e-10,
                    t_eval=np.linspace(0, W, 4001))
S_numeric = 2 * trapezoid(decay(profile.y[0]), profile.t)
assert abs(S_numeric / S_formula - 1) < 2e-3
# same exponent in the self-consistent profile, at the middle of the
# energy window shared by n-side conduction and p-side valence states
E_mid = -(room["u_n"] + room["v_p"]) / 2
S_self = 2 * trapezoid(decay(E_mid + room["u"] + gap), room["x"])
assert np.exp(-S_formula) < 1e-6 and np.exp(-S_self) < 1e-6

# ---- Random dopant numbers in a patch of side W ----
rng = np.random.default_rng(7)


def sampled_spread(mean_count):
    a = rng.poisson(mean_count, 200000) / mean_count
    b = rng.poisson(mean_count, 200000) / mean_count
    w = width(bending, a * doping, b * doping, eps)
    return np.std(w) / W


count = doping * W**3 / 2
spread = 1 / np.sqrt(8 * count)
assert abs(sampled_spread(20 * count) * np.sqrt(8 * 20 * count) - 1) < 0.02
spread_sampled = sampled_spread(count)

print(f"Dopant density, each side: {doping_cm3:.1e} cm^-3 = {doping:.3f} nm^-3")
print(f"Band bending: {bending:.2f} V; relative permittivity: {eps_rel:.1f}")
print(f"Permittivity / elementary charge: {eps:.5f} 1/(V nm)")
print(f"Depletion width W, formula: {W:.3f} nm")
print(f"Depletion width W, shooting: {W_shot:.3f} nm")
print(f"W in bohr: {W * 1e-9 / const.value('Bohr radius'):.1f} bohr")
print(f"Width of each side: {W / 2:.3f} nm")
print(f"Sheet charge of each side: {doping * W / 2 * 1e14:.3e} e/cm^2")
print(f"Peak field: {peak_field * 10:.2f} MV/cm")
print(f"Rough bulk breakdown field: {breakdown_field:.1f} MV/cm")
print(f"Peak / breakdown field: {peak_field * 10 / breakdown_field:.2f}")
for V in (3.2, 3.6):
    print(f"W at bending {V:.1f} V: {width(V, doping, doping, eps):.3f} nm")
W_eps10 = width(bending, doping, doping, 10 * eps_vacuum)
print(f"W at relative permittivity 10: {W_eps10:.3f} nm")
print(f"W at NA = 3e19 cm^-3, formula: {W_low_acceptor:.3f} nm")
print(f"W at NA = 3e19 cm^-3, shooting: {W_low_shot:.3f} nm")
print(f"Gap: {gap:.1f} eV; masses e, h: {mass_e:.1f}, {mass_h:.1f} m_e")
print(f"Acceptor depth: {acceptor_depth:.1f} eV; factor g: {acceptor_g:.0f}")
print(f"Cold electron Fermi energy: {fermi_cold:.3f} eV")
print(f"Two fifths of it: {0.4 * fermi_cold:.3f} eV")
for T, c in ((300, room), (450, hot)):
    print(f"{T} K: thermal energy kT: {c['kT']:.4f} eV")
    print(f"{T} K: n side, E_F - E_c: {c['u_n']:.3f} eV")
    print(f"{T} K: p side, E_F - E_v: {c['v_p']:.3f} eV")
    print(f"{T} K: neutral p side, holes: {c['p'] * 1e21:.2e} cm^-3")
    print(f"{T} K: equilibrium band bending: {c['V_bi']:.3f} V")
    print(f"{T} K: edge terms a_n, a_p: {c['a_n']:.3f}, {c['a_p']:.3f} V")
    print(f"{T} K: bending left: {c['V_bi'] - c['a_n'] - c['a_p']:.3f} V")
    print(f"{T} K: charge-equivalent width, formula: {c['W_eff']:.3f} nm")
    print(f"{T} K: charge-equivalent width, grid: {c['W_grid']:.3f} nm")
    print(f"{T} K: width between half-charge points: {c['W_half']:.2f} nm")
    print(f"{T} K: peak field, grid: {c['field'] * 10:.2f} MV/cm")
print(f"Tunnel exponent S, formula: {S_formula:.2f}")
print(f"Tunnel exponent S, quadrature: {S_numeric:.2f}")
print(f"Transmission exp(-S): {np.exp(-S_formula):.1e}")
print(f"S in self-consistent profile, 300 K: {S_self:.2f}")
print(f"Transmission in that profile: {np.exp(-S_self):.1e}")
print(f"Mean dopant spacing N^(-1/3): {doping**(-1 / 3):.2f} nm")
print(f"Dopants per half-layer, patch of side W: {count:.1f}")
print(f"Relative spread of W, formula: {100 * spread:.1f} %")
print(f"Relative spread of W, sampled: {100 * spread_sampled:.1f} %")
print("verified")
```

It prints:

```
Dopant density, each side: 1.0e+20 cm^-3 = 0.100 nm^-3
Band bending: 3.40 V; relative permittivity: 9.0
Permittivity / elementary charge: 0.49737 1/(V nm)
Depletion width W, formula: 8.225 nm
Depletion width W, shooting: 8.225 nm
W in bohr: 155.4 bohr
Width of each side: 4.112 nm
Sheet charge of each side: 4.112e+13 e/cm^2
Peak field: 8.27 MV/cm
Rough bulk breakdown field: 3.0 MV/cm
Peak / breakdown field: 2.76
W at bending 3.2 V: 7.979 nm
W at bending 3.6 V: 8.463 nm
W at relative permittivity 10: 8.669 nm
W at NA = 3e19 cm^-3, formula: 12.106 nm
W at NA = 3e19 cm^-3, shooting: 12.106 nm
Gap: 3.4 eV; masses e, h: 0.2, 1.5 m_e
Acceptor depth: 0.2 eV; factor g: 4
Cold electron Fermi energy: 0.393 eV
Two fifths of it: 0.157 eV
300 K: thermal energy kT: 0.0259 eV
300 K: n side, E_F - E_c: 0.391 eV
300 K: p side, E_F - E_v: 0.108 eV
300 K: neutral p side, holes: 7.05e+17 cm^-3
300 K: equilibrium band bending: 3.683 V
300 K: edge terms a_n, a_p: 0.160, 0.128 V
300 K: bending left: 3.395 V
300 K: charge-equivalent width, formula: 8.219 nm
300 K: charge-equivalent width, grid: 8.219 nm
300 K: width between half-charge points: 7.64 nm
300 K: peak field, grid: 8.26 MV/cm
450 K: thermal energy kT: 0.0388 eV
450 K: n side, E_F - E_c: 0.390 eV
450 K: p side, E_F - E_v: 0.124 eV
450 K: neutral p side, holes: 3.41e+18 cm^-3
450 K: equilibrium band bending: 3.666 V
450 K: edge terms a_n, a_p: 0.163, 0.132 V
450 K: bending left: 3.370 V
450 K: charge-equivalent width, formula: 8.188 nm
450 K: charge-equivalent width, grid: 8.188 nm
450 K: width between half-charge points: 7.58 nm
450 K: peak field, grid: 8.23 MV/cm
Tunnel exponent S, formula: 21.18
Tunnel exponent S, quadrature: 21.18
Transmission exp(-S): 6.4e-10
S in self-consistent profile, 300 K: 20.93
Transmission in that profile: 8.2e-10
Mean dopant spacing N^(-1/3): 2.15 nm
Dopants per half-layer, patch of side W: 27.8
Relative spread of W, formula: 6.7 %
Relative spread of W, sampled: 7.3 %
verified
```
